# Soft Methyl Torsions, Harmonic Entropy and the Homolysis Prefactor of Trimethylgallium: test program

```python
"""Harmonic versus hindered-rotor entropy of a soft methyl torsion, and the
homolysis prefactor of a trimethylgallium-like molecule.

Result under test: for the potential (V/2)(1-cos(n phi)), V -> 0 at fixed moment I,
  harmonic entropy (all distinct wells) - true entropy -> k[1/2 + ln(kT/(pi V))/2],
while the true entropy tends to k[1/2 + ln(sqrt(pi kT/B)/sigma)], B = hbar^2/(2I).
The prefactor A = e (kT/h) exp(dS/k) is distorted by the difference of these
errors between transition state (TS) and reactant.
Energies in meV, temperatures in K, entropies in units of k, lengths in angstrom.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial.distance import cdist
from scipy.special import entr, gammaln, i0e, i1e, logsumexp

KB = const.k / const.e * 1e3
SIGMA = 3                       # permutations of the methyl protons by rotation
T0 = 800.0                      # K
V0 = 1.0                        # reactant torsional barrier, meV
V_LEAVE = 0.01                  # barrier of the leaving methyl in the TS, meV
E0 = 2600.0                     # trial energy difference, meV, including the zero-point change of the other modes (MP2, potential minima only: about 3400)
A_REF = 1e16                    # assumed prefactor with hindered torsions, 1/s
kT = KB * T0

# ---------- geometry and moment of inertia (round, rough values) ----------
GA_C, C_H, ANGLE = 1.97, 1.09, np.radians(111.0)
M_GA, M_C, M_H = 69.723, 12.011, 1.008
ZAXIS = np.array([0.0, 0.0, 1.0])
AXES = [np.array([np.cos(a), np.sin(a), 0.0]) for a in 2*np.pi*np.arange(3)/3]


def molecule(phis):
    """Positions, masses and methyl index (-1 for atoms on the bond axes)."""
    pos, mass, owner = [np.zeros(3)], [M_GA], [-1]
    for i, axis in enumerate(AXES):
        carbon = GA_C * axis
        pos.append(carbon)
        mass.append(M_C)
        owner.append(-1)
        side = np.cross(ZAXIS, axis)
        for j in range(3):
            a = phis[i] + 2*np.pi*j/3
            radial = np.cos(a)*side + np.sin(a)*ZAXIS
            pos.append(carbon + C_H*(-np.cos(ANGLE)*axis + np.sin(ANGLE)*radial))
            mass.append(M_H)
            owner.append(i)
    return np.array(pos), np.array(mass), np.array(owner)


I_ME = 3 * M_H * (C_H*np.sin(ANGLE))**2          # amu angstrom^2
B0 = const.hbar**2 / (2*I_ME*const.atomic_mass*1e-20) / const.e * 1e3


# ---------- levels and thermal functions ----------
def potential(phi, V, n):
    return V/2 * (1 - np.cos(n*phi))


def quantum_of(B, V, n):
    return n * np.sqrt(B*V)


@lru_cache(maxsize=None)
def rotor_levels(B, V, n):
    top = int(np.sqrt((45*KB*1100 + V)/B)) + 5*n
    m = np.arange(-top, top+1)
    ham = np.diag(B*m**2 + V/2)
    ham -= V/4 * (np.eye(len(m), k=n) + np.eye(len(m), k=-n))
    return np.linalg.eigvalsh(ham)


def thermal(levels, T, weight):
    """ln q and entropy -sum p ln p, with a constant counting weight."""
    x = -levels/(KB*T)
    lnz = logsumexp(x)
    return lnz + np.log(weight), entr(np.exp(x-lnz)).sum() + np.log(weight)


def hindered(V, n, T, B=B0):
    return thermal(rotor_levels(B, V, n), T, 1/SIGMA)


def harmonic(V, n, T, B=B0):
    hw = quantum_of(B, V, n)
    count = int(45*KB*T/hw) + 10
    return thermal(hw*(np.arange(count)+0.5), T, n/SIGMA)


def free_entropy(T, B=B0):
    return 0.5 + np.log(np.sqrt(np.pi*KB*T/B)/SIGMA)


def classical_excess(u):
    """Classical harmonic minus hindered entropy, u = V/(2kT)."""
    return (0.5 - 0.5*np.log(2*np.pi*u) - np.log(i0e(u)) - u
            + u*i1e(u)/i0e(u))


# Harmonic quantum: curvature by finite differences, and gap of a deep well.
d = 1e-3
curv = (potential(d, V0, 6) - 2*potential(0, V0, 6) + potential(-d, V0, 6))/d**2
assert abs(np.sqrt(2*B0*curv)/quantum_of(B0, V0, 6) - 1) < 1e-4
deep = rotor_levels(B0, 5000.0, 6)
gap_expected = quantum_of(B0, 5000.0, 6) - 36*B0/4
assert abs((deep[6]-deep[0])/gap_expected - 1) < 5e-3

# Finite limit of the true entropy and logarithmic growth of the harmonic one.
assert abs(hindered(1e-6, 6, T0)[1] - free_entropy(T0)) < 1e-7
slope = (harmonic(1e-2, 6, T0)[1] - harmonic(1e-4, 6, T0)[1])/np.log(100)
assert abs(slope + 0.5) < 1e-4
# Small-barrier law; heavier rotor so that quantum terms are about one percent.
drop = hindered(10.0, 6, T0, B0/10)[1] - free_entropy(T0, B0/10)
assert abs(drop/(-(10.0/kT)**2/16) - 1) < 0.03
# A growing moment of inertia raises the true entropy too.
heavy_gain = hindered(V0, 6, T0, B0/10)[1] - hindered(V0, 6, T0)[1]
assert abs(heavy_gain - 0.5*np.log(10)) < 1e-3

# Proton-spin weights 4:2:2 reproduce the factor 1/sigma.
m = np.arange(-150, 151)
spin_weight = np.where(m % 3 == 0, 4, 2)/8
boltz = np.exp(-B0*m**2/kT)
assert abs((spin_weight*boltz).sum()/boltz.sum() - 1/SIGMA) < 1e-6

# Overcount of q does not depend on n or B.
u0 = V0/(2*kT)
overcount = np.sqrt(kT/(np.pi*V0))
for n, B in ((6, B0), (3, B0), (6, B0/5)):
    ratio = np.exp(harmonic(V0, n, T0, B)[0] - hindered(V0, n, T0, B)[0])
    assert abs(ratio*i0e(u0)/overcount - 1) < 1e-3
# Its cause: Gaussian wells cover more angle than the circle has.
gauss = quad(lambda p: np.exp(-curv*p*p/(2*kT)), -30, 30, points=[0], limit=200)[0]
assert abs(6*gauss/(2*np.pi)/overcount - 1) < 1e-4
rms_angle = np.degrees(np.sqrt(kT/curv))

# Stiff side and the single change of sign.
assert abs(harmonic(2000., 6, T0)[1] - hindered(2000., 6, T0)[1]) < 0.04
assert abs(classical_excess(100.)*(-400.) - 1) < 0.03
signs = np.sign(classical_excess(np.logspace(-4, 2.4, 600)))
assert np.count_nonzero(np.diff(signs)) == 1
V_cross_cl = 2*kT*brentq(classical_excess, 0.1, 2.0)
V_cross = brentq(lambda V: harmonic(V, 6, T0)[1] - hindered(V, 6, T0)[1],
                 20.0, 200.0, xtol=1e-3)
assert abs(V_cross/V_cross_cl - 1) < 0.08      # quantum terms of a few percent

# ---------- rate constant and prefactor ----------
REACTANT = [(V0, 6)]*3


def ts_torsions(v_leave):
    return [(V0, 3), (V0, 3), (v_leave, 6)]


def ln_rate(T, model_r, model_ts, ts):
    """ln k in 1/s, with the rest of the partition-function ratio set to one."""
    return (np.log(const.k*T/const.h) - E0/(KB*T)
            + sum(model_ts(V, n, T)[0] for V, n in ts)
            - sum(model_r(V, n, T)[0] for V, n in REACTANT))


def arrhenius(T, model_r, model_ts, ts, dT=0.5):
    """ln A and activation energy from the numerical slope of ln k."""
    der = (ln_rate(T+dT, model_r, model_ts, ts)
           - ln_rate(T-dT, model_r, model_ts, ts))/(2*dT)
    return ln_rate(T, model_r, model_ts, ts) + T*der, KB*T*T*der


def entropy_change(T, model_r, model_ts, ts):
    return (sum(model_ts(V, n, T)[1] for V, n in ts)
            - sum(model_r(V, n, T)[1] for V, n in REACTANT))


soft, same = ts_torsions(V_LEAVE), ts_torsions(V0)
lnA_true, Ea_true = arrhenius(T0, hindered, hindered, soft)
ln_rest = np.log(A_REF) - lnA_true
results = {}
for name, mr, mt, ts in (("reactant", harmonic, hindered, soft),
                         ("equal", harmonic, harmonic, same),
                         ("softer", harmonic, harmonic, soft)):
    lnA, Ea = arrhenius(T0, mr, mt, ts)
    lnA_h, _ = arrhenius(T0, hindered, hindered, ts)
    by_entropy = np.log(np.e*const.k*T0/const.h) + entropy_change(T0, mr, mt, ts)
    assert abs(lnA - by_entropy) < 1e-4
    results[name] = (np.exp(lnA - lnA_h), Ea)
f_react, Ea_react = results["reactant"]
excess = 0.5 + 0.5*np.log(kT/(np.pi*V0))
assert abs(np.log(f_react) + 3*excess) < 3e-3
assert abs(results["equal"][0] - 1) < 2e-3
assert abs(results["softer"][0]/np.sqrt(V0/V_LEAVE) - 1) < 0.01
# Thermal energy: harmonic kT; hindered kT/2 plus the mean torsional potential.
mean_potential = V0/2*(1 - i1e(u0)/i0e(u0))
assert abs((Ea_react-Ea_true)/(-3*(kT/2 - mean_potential)) - 1) < 2e-3

lnk_true = ln_rate(T0, hindered, hindered, soft) + ln_rest
lnk_harm = ln_rate(T0, harmonic, hindered, soft) + ln_rest
assert abs(lnk_harm - lnk_true + 3*np.log(overcount/i0e(u0))) < 3e-3
T_same = brentq(lambda T: ln_rate(T, harmonic, hindered, soft) + ln_rest
                - lnk_true, 800, 1050)
f_by_T = {T: np.exp(entropy_change(T, harmonic, hindered, soft)
                    - entropy_change(T, hindered, hindered, soft))
          for T in (600.0, 1000.0)}

# ---------- symmetry bookkeeping from atomic positions ----------
plus = molecule([0, 0, 0])[0]
minus = molecule([np.pi/3]*3)[0]
turned = plus @ np.diag([1.0, -1.0, -1.0])       # half turn about one Ga-C bond


def coincide(a, b):
    return cdist(a, b).min(axis=1).max() < 1e-6


assert coincide(turned, minus) and not coincide(turned, plus)
mixed = molecule([0, 0, np.pi/3])[0]
assert not coincide(mixed, plus) and not coincide(mixed, minus)
patterns = (6//SIGMA)**3
one_structure = 2/patterns                       # the plus and minus patterns

# ---------- sizes of neglected effects ----------
# Kinetic coupling of the three torsions to overall rotation.
pos, mass, owner = molecule([0.3, 1.1, 2.0])
vel = [np.cross(e, pos) for e in np.eye(3)]
for i, axis in enumerate(AXES):
    vel.append(np.where((owner == i)[:, None], np.cross(axis, pos-GA_C*axis), 0.0))
kin = np.array([[np.sum(mass[:, None]*a*b) for b in vel] for a in vel])
kin_ratio = np.linalg.det(kin)/np.linalg.det(kin[:3, :3])/I_ME**3
assert abs(kin_ratio/(1 - 1.5*I_ME/kin[0, 0])**2 - 1) < 1e-8
S_kinetic = 0.5*np.log(kin_ratio)

# Potential coupling -Vc cos(3 phi_i) cos(3 phi_j) between methyls.
V_COUP = 0.5


def torsion_surface(a, b, c, vc):
    ca, cb, cc = np.cos(3*a), np.cos(3*b), np.cos(3*c)
    return (potential(a, V0, 6) + potential(b, V0, 6) + potential(c, V0, 6)
            - vc*(ca*cb + cb*cc + cc*ca))


def surface_entropy(vc):
    g = 2*np.pi/3*np.arange(30)/30
    w = torsion_surface(*np.meshgrid(g, g, g, indexing="ij"), vc)/kT
    boltzmann = np.exp(-w)
    return np.log(boltzmann.mean()) + (w*boltzmann).sum()/boltzmann.sum()


def hessian_det(vc, h=1e-3):
    e = np.eye(3)*h
    hes = [[(torsion_surface(*(e[i]+e[j]), vc) - torsion_surface(*(e[i]-e[j]), vc)
             - torsion_surface(*(e[j]-e[i]), vc)
             + torsion_surface(*(-e[i]-e[j]), vc))/(4*h*h)
            for j in range(3)] for i in range(3)]
    return np.linalg.det(np.array(hes))


S_coup_true = surface_entropy(V_COUP) - surface_entropy(0.0)
assert abs(S_coup_true/(-3*V_COUP**2/(8*kT**2)) - 1) < 0.05
det_ratio = hessian_det(V_COUP)/hessian_det(0.0)
assert abs(det_ratio/(1 + V_COUP/V0)**3 - 1) < 1e-3
S_coup_harm = np.log(one_structure) - 0.5*np.log(det_ratio)
f_one = f_react/one_structure
f_one_coupled = f_react*np.exp(-S_coup_harm)

# Quantum effect on the true entropy.
S_classical = free_entropy(T0) + np.log(i0e(u0)) + u0 - u0*i1e(u0)/i0e(u0)
S_quantum = hindered(V0, 6, T0)[1] - S_classical
assert abs(S_quantum) < 1e-4

# Pressure falloff, Kassel model with rough size parameters.
TORR, DIAM, S_EFF = 76.0, 0.5e-9, 17
m_tmg = mass.sum()
mu = m_tmg*2*M_H/(m_tmg + 2*M_H)*const.atomic_mass
density = TORR*const.torr/(const.k*T0)
collisions = np.pi*DIAM**2*np.sqrt(8*const.k*T0/(np.pi*mu))*density
b = E0/kT


def kassel(E):
    return A_REF*((E-b)/E)**(S_EFF-1)


def population(E):
    return np.exp((S_EFF-1)*np.log(E) - E - gammaln(S_EFF))


def averaged(func):
    return quad(func, b, b+150, epsabs=0, epsrel=1e-9, limit=300)[0]


k_inf = averaged(lambda E: kassel(E)*population(E))
assert abs(k_inf/(A_REF*np.exp(-b)) - 1) < 1e-6
falloff = [averaged(lambda E: kassel(E)*population(E)*c/(c+kassel(E)))/k_inf
           for c in (collisions, 0.1*collisions)]
assert 0 < falloff[1] < falloff[0] < 1

# ---------- output ----------
print(f"Temperature: {T0:.0f} K;  kT = {kT:.2f} meV")
print(f"Ga-C {GA_C} A, C-H {C_H} A, angle Ga-C-H {np.degrees(ANGLE):.0f} deg")
print(f"Methyl moment of inertia: {I_ME:.3f} amu A^2;  B = {B0:.4f} meV")
print(f"Reactant barrier V: {V0} meV, n = 6, sigma = {SIGMA}")
print(f"Harmonic quantum: {quantum_of(B0, V0, 6):.3f} meV")
print(f"Harmonic zero-point energy: {quantum_of(B0, V0, 6)/2:.3f} meV")
print(f"Harmonic rms angle: {rms_angle:.1f} deg (half well: {180/6:.0f} deg)")
print(f"Free-rotor entropy: {free_entropy(T0):.4f} k")
print("V (meV), quantum (meV), S harmonic (k), S hindered (k):")
for V in (1000.0, 100.0, 10.0, 1.0, 0.1, 0.01):
    print(f"  {V:7.2f} {quantum_of(B0, V, 6):9.3f} {harmonic(V, 6, T0)[1]:8.4f}"
          f" {hindered(V, 6, T0)[1]:8.4f}")
print(f"Slope dS_harmonic/d ln V at small V: {slope:.5f} k")
print(f"Overcount of q per torsion sqrt(kT/(pi V)): {overcount:.3f}")
print(f"Entropy excess per torsion: {excess:.4f} k"
      f" = {excess*const.R:.2f} J/(mol K)")
print(f"Entropy errors change sign at V = {V_cross:.1f} meV (quantum)")
print(f"  and at V = {V_cross_cl:.1f} meV = {V_cross_cl/kT:.3f} kT (classical)")
print(f"Trial value of E0: {E0/1000:.2f} eV; leaving-methyl barrier {V_LEAVE} meV")
print(f"Assumed A, hindered torsions: {A_REF:.2e} 1/s")
print(f"A, reactant harmonic only: {A_REF*f_react:.3e} 1/s")
print(f"  A too small by factor {1/f_react:.1f}")
print(f"A ratio, all harmonic, equal barriers: {results['equal'][0]:.4f}")
print(f"A ratio, all harmonic, softer leaving methyl: {results['softer'][0]:.3f}")
print(f"A, that case: {A_REF*results['softer'][0]:.3e} 1/s")
print(f"Activation energy, hindered: {Ea_true/1000:.4f} eV")
print(f"Activation energy, reactant harmonic: {Ea_react/1000:.4f} eV")
print(f"  shift per harmonic torsion: {(Ea_react-Ea_true)/3:.2f} meV")
print(f"Rate constant, hindered: {np.exp(lnk_true):.4f} 1/s")
print(f"Rate constant, reactant harmonic: {np.exp(lnk_harm):.3e} 1/s")
print(f"  rate too small by factor {np.exp(lnk_true-lnk_harm):.1f}")
print(f"Harmonic model reaches the true 800 K rate at {T_same:.1f} K")
for T, f in f_by_T.items():
    print(f"A too small at {T:.0f} K by factor {1/f:.1f}")
print(f"Share of patterns in one rigid structure: {one_structure:.2f}")
print(f"A too small, one rigid structure: factor {1/f_one:.1f}")
print(f"Methyl coupling tried: {V_COUP} meV")
print(f"  shift of true entropy, three torsions: {S_coup_true:.2e} k")
print(f"  A too small, one structure, coupled: factor {1/f_one_coupled:.1f}")
print(f"Kinetic coupling, three torsions: {S_kinetic:.4f} k")
print(f"Quantum shift of true entropy per torsion: {S_quantum:.1e} k")
print(f"Pressure {TORR:.0f} Torr H2, diameter {DIAM*1e9:.1f} nm,"
      f" {S_EFF} Kassel modes")
print(f"Collision rate: {collisions:.2e} 1/s")
print(f"Falloff k/k_inf, strong collisions: {falloff[0]:.3f}")
print(f"Falloff k/k_inf, efficiency 0.1: {falloff[1]:.3f}")
print("success")
```

It prints:

```
Temperature: 800 K;  kT = 68.94 meV
Ga-C 1.97 A, C-H 1.09 A, angle Ga-C-H 111 deg
Methyl moment of inertia: 3.131 amu A^2;  B = 0.6675 meV
Reactant barrier V: 1.0 meV, n = 6, sigma = 3
Harmonic quantum: 4.902 meV
Harmonic zero-point energy: 2.451 meV
Harmonic rms angle: 112.1 deg (half well: 30 deg)
Free-rotor entropy: 2.2925 k
V (meV), quantum (meV), S harmonic (k), S hindered (k):
  1000.00   155.011   1.0700   1.1072
   100.00    49.019   2.0550   2.1856
    10.00    15.501   3.1876   2.2913
     1.00     4.902   4.3370   2.2925
     0.10     1.550   5.4881   2.2925
     0.01     0.490   6.6393   2.2925
Slope dS_harmonic/d ln V at small V: -0.50000 k
Overcount of q per torsion sqrt(kT/(pi V)): 4.684
Entropy excess per torsion: 2.0442 k = 17.00 J/(mol K)
Entropy errors change sign at V = 68.1 meV (quantum)
  and at V = 66.7 meV = 0.968 kT (classical)
Trial value of E0: 2.60 eV; leaving-methyl barrier 0.01 meV
Assumed A, hindered torsions: 1.00e+16 1/s
A, reactant harmonic only: 2.169e+13 1/s
  A too small by factor 461.0
A ratio, all harmonic, equal barriers: 0.9997
A ratio, all harmonic, softer leaving methyl: 9.995
A, that case: 9.995e+16 1/s
Activation energy, hindered: 2.6684 eV
Activation energy, reactant harmonic: 2.5664 eV
  shift per harmonic torsion: -34.00 meV
Rate constant, hindered: 0.1547 1/s
Rate constant, reactant harmonic: 1.474e-03 1/s
  rate too small by factor 105.0
Harmonic model reaches the true 800 K rate at 914.4 K
A too small at 600 K by factor 299.6
A too small at 1000 K by factor 644.1
Share of patterns in one rigid structure: 0.25
A too small, one rigid structure: factor 115.3
Methyl coupling tried: 0.5 meV
  shift of true entropy, three torsions: -2.01e-05 k
  A too small, one structure, coupled: factor 62.7
Kinetic coupling, three torsions: -0.0470 k
Quantum shift of true entropy per torsion: 1.5e-06 k
Pressure 76 Torr H2, diameter 0.5 nm, 17 Kassel modes
Collision rate: 2.11e+09 1/s
Falloff k/k_inf, strong collisions: 0.880
Falloff k/k_inf, efficiency 0.1: 0.660
success
```
